# Why VO2 Hysteresis Models Should Store Metallic Fraction, Not Resistance

A circuit model of a vanadium dioxide switch must predict the film's resistance after any sequence of heating and cooling. Before it is coded, one decision has to be made: which quantity should the hysteresis table describe? Resistance is what the circuit sees, so the direct choice is to tabulate one minor resistance loop between two temperatures and reuse it, shifted up or down, whenever the device cycles between them again.

For the film treated below, this choice can give a negative resistance. Entered from the cold side, the loop between 337 K and 345 K has its heating branch 25.6 kΩ above its cooling branch at 341 K. Entered from the hot side, the heating branch at 341 K lies at 3.15 kΩ. If the table is shifted to match this value, subtracting the tabulated difference predicts $3.15-25.6\approx-22.5$ kΩ on the cooling branch; the model's actual value there is 0.35 kΩ. To repair the scheme we must find which part of the memory can be reused and where resistance departs from it.

## Grains with two thresholds

Let the film consist of $N$ grains of equal volume. Grain $i$ becomes metallic when the temperature reaches $u_i$ on heating and insulating when it reaches $d_i<u_i$ on cooling. With $s_i=1$ for metallic and $0$ for insulating, the rule at temperature $T$ is

$$
s_i\leftarrow\begin{cases}1,&T\ge u_i\\0,&T\le d_i\\ \text{unchanged},&d_i<T<u_i,\end{cases}
\qquad f=\frac1N\sum_i s_i .
$$

Such a two-threshold element is a Preisach hysteron, and $f$ is the metallic fraction. All grains are assumed to feel the same slowly varying temperature and not to influence one another. Heating can then only switch grains on and cooling can only switch them off, so a monotone sweep may be taken in one step.

The memory of this system is selective. Suppose the temperature reaches a maximum $H$, falls to $L$, then wanders inside $[L,H]$ and ends at $L$. Each grain belongs to one of three groups:

- If $d_i\ge L$, the grain is insulating at both visits to $L$.
- If $d_i<L$ and $u_i\le H$, it became metallic at $H$ and has not since been cooled to $d_i$. It is metallic at both visits.
- If $d_i<L$ and $u_i>H$, neither threshold is reached inside $[L,H]$, and its state is frozen.

Every grain is restored. The same sorting with heating and cooling exchanged covers an excursion that ends at $H$. This is return-point memory. Since it restores the whole pattern of grains and not just their number, it restores the resistance too, whatever the mixing law.

## What has to be stored

Return-point memory means that a maximum can be forgotten once a higher one passes it, and a minimum once a lower one does. Define

$$E(M,m)=\text{share of grains with }u\le M\text{ and }d\ge m .$$

Start cold, with all grains insulating. Heating to $M_1$ switches on $E(M_1,-\infty)$. Cooling to $m_1$ switches off $E(M_1,m_1)$. On heating to $M_2<M_1$, a grain with $u\le M_2$ had already been metallic at $M_1$, so it is insulating now only if $d\ge m_1$; the gain is $E(M_2,m_1)$. On cooling to $m_2>m_1$, every grain with $d\ge m_2$ was insulating at $m_1$, so those to be lost are the ones switched on by $M_2$, a share $E(M_2,m_2)$. Repeating the argument gives

$$f=\sum_k\left[E(M_k,m_{k-1})-E(M_k,m_k)\right],\qquad m_0=-\infty,$$

where the last subtraction is omitted if the history ends on heating. The maxima decrease and the minima increase along the list. When a new temperature reaches or exceeds a stored maximum, that maximum and everything after it are deleted and the new temperature is appended; minima are treated in the mirrored way.

For 500 temperatures drawn independently from one normal distribution, the longest list held 11 extrema, whereas a direct simulation of the film updates 19,900 grains at each step. The list length depends on the ranking of the temperatures, not on their scale. The saving requires $E$ to be tabulated beforehand.

## What can be reused

Now fix a window $T_1<T_2$. After some history let the temperature visit $T_1$, then $T_2$, and afterwards cycle between them. Grains with $u\le T_2$ and $d<T_1$ stay metallic after the visit to $T_2$. Grains with $u>T_2$ and $d\ge T_1$ stay insulating. Those with $u>T_2$ and $d<T_1$ are frozen in whatever state the earlier history left them. Only grains with $u\le T_2$ and $d\ge T_1$ cycle.

Let $f_0$ be the metallic share of the non-cycling grains. On heating from $T_1$, a cycling grain is metallic once $u\le T$; on cooling from $T_2$, it is metallic while $d<T$. Hence

$$
\begin{aligned}
f_{\rm heat}(T)&=f_0+\text{share}\{T_1\le d,\ u\le T\},\\
f_{\rm cool}(T)&=f_0+\text{share}\{T_1\le d<T,\ u\le T_2\}.
\end{aligned}
$$

Every grain in the first set is also in the second, because $d<u\le T$. The difference, which I call the opening, is

$$h(T)=f_{\rm cool}-f_{\rm heat}=\text{share}\{T_1\le d<T<u\le T_2\}.$$

History enters through $f_0$ alone. Loops in the same window are therefore rigid vertical translates of one another, which is congruency. The first leg from $T_1$ to $T_2$ need not lie on the loop, since some grains that will later stay metallic may not yet have been switched on.

A table of resistance openings can be reused if $R=c_0(T)+\sum_i w_i(T)s_i$. Even with temperature-dependent weights, the same set of grains separates the two branches, so the resistance opening is then independent of history. Rigid translation is too strict a test for resistance, because the insulating conductivity itself varies with temperature. The fair test compares openings at equal $T$.

## Which mixing laws pass

Suppose that grain positions are random and unrelated to the thresholds, and that the film is large enough for its resistance to be a smooth function $R(f,T)$. The opening is

$$\Delta R=R(f_{\rm heat},T)-R(f_{\rm heat}+h,T).$$

If $R=a(T)-c(T)f$, then $\Delta R=c(T)h(T)$, with no trace of history.

Conversely, let the openings agree for all histories and all windows, and let the threshold density be continuous and positive down to arbitrarily narrow grains. Shrinking the window around $T$ makes $h$ as small as desired, while different histories still supply different starting fractions $f_1$ and $f_2$. Dividing

$$R(f_1)-R(f_1+h)=R(f_2)-R(f_2+h)$$

by $h$ and letting $h\to0$ gives equal slopes at $f_1$ and $f_2$. Thus $R$ must be affine in $f$ over the reachable range. Agreement at a single $h$ would not prove this, since a function of $f$ with period $h$ could be added to $R$ unnoticed.

For a film of thickness $t$ with insulating and metallic conductivities $\sigma_i$ and $\sigma_m$, layers crossed in series have sheet resistance $[(1-f)/\sigma_i+f/\sigma_m]/t$. This is affine and passes. Stripes in parallel have sheet conductance $t[(1-f)\sigma_i+f\sigma_m]$, so their conductance passes, but its reciprocal, the resistance, does not.

Randomly mixed columnar grains are neither. In the two-dimensional Bruggeman approximation, each grain is a disc of radius $a$ and conductivity $\sigma_j$ in a medium of the unknown effective conductivity $\sigma$. In an applied field $E_0$, the potential is $-E_{\rm in}r\cos\theta$ inside and $(-E_0r+B/r)\cos\theta$ outside. With $\beta=B/a^2$, continuity of potential and of normal current at $r=a$ requires

$$E_{\rm in}=E_0-\beta,\qquad \sigma_jE_{\rm in}=\sigma(E_0+\beta),$$

so $\beta=E_0(\sigma_j-\sigma)/(\sigma_j+\sigma)$. The mean-field condition is that this disturbance averages to zero:

$$f\frac{\sigma_m-\sigma}{\sigma_m+\sigma}+(1-f)\frac{\sigma_i-\sigma}{\sigma_i+\sigma}=0 .$$

Multiply by both denominators. The first product is $(\sigma_m-\sigma)(\sigma_i+\sigma)=\sigma_i\sigma_m+(\sigma_m-\sigma_i)\sigma-\sigma^2$; the second differs in the sign of its middle term. Weighting them by $f$ and $1-f$ gives

$$\sigma^2-2b\sigma-g^2=0,\qquad b=\frac{(2f-1)(\sigma_m-\sigma_i)}2,\qquad g^2=\sigma_i\sigma_m .$$

The positive root and its reciprocal are

$$\sigma=b+\sqrt{b^2+g^2},\qquad \rho=\frac1\sigma=\frac{\sqrt{b^2+g^2}-b}{g^2},$$

because $(\sqrt{b^2+g^2}+b)(\sqrt{b^2+g^2}-b)=g^2$. The second derivative of $\sqrt{b^2+g^2}$ with respect to $b$ is $g^2/(b^2+g^2)^{3/2}$, and $db/df=\sigma_m-\sigma_i$. Therefore

$$\frac{\partial^2\rho}{\partial f^2}=\frac{(\sigma_m-\sigma_i)^2}{(b^2+g^2)^{3/2}}>0 .$$

The opening $\rho(f)-\rho(f+h)$ has derivative $\rho'(f)-\rho'(f+h)$ with respect to $f$, which is negative for a convex function. At equal $T$ and $h>0$, the loop at higher metallic fraction has the smaller resistance opening. Conductivity is convex as well, its second derivative being $g^2$ times the one above, so conductance openings grow with $f$.

Two limits show when resistance openings are nearly independent of history. For weak contrast, $\rho''/|\rho'|$ tends to $(\sigma_m-\sigma_i)/g$, which vanishes as the conductivities approach each other. For strong contrast and $f$ well below $1/2$, so that $|b|\gg g$, expanding the root gives $\rho\approx2|b|/g^2+1/(2|b|)$. The leading term is affine, and resistance loops are nearly congruent. Well above $1/2$, $\sigma\approx2b$ is affine instead, and conductance is the better variable. For a loop that extends to both sides of $f=1/2$, neither expansion holds throughout.

## A film at 341 K

Take a film 100 nm thick with 50 nm grains. The threshold midpoints $(u+d)/2$ are normally distributed about 341 K with a standard deviation of 3 K. The widths $u-d$ are independent of them and follow a gamma distribution with mean 8 K and standard deviation 3.02 K. Grains are drawn in pairs of equal width whose midpoints are mirror images about 341 K. The conductivities at 341 K are $\sigma_m=1000$ S/cm and $\sigma_i=1$ S/cm; $\sigma_i$ is thermally activated with 0.25 eV, and $\sigma_m$ is held constant.

Return-point memory is visible after the path 300 → 346 → 338 K, which leaves $f=0.4772$ and a Bruggeman sheet resistance of 6.55 kΩ. Heating to 343 K and returning restores both. Heating to 349 K exceeds the stored maximum, and the return to 338 K gives $f=0.5849$ and 0.57 kΩ.

For the window 337–345 K, three histories are compared. The cold one starts at 300 K and the hot one at 400 K. The partial one heats from 300 K to 347 K before cooling to 337 K. On first arrival at 337 K from the cold, $f=0.0082$; the closed loop later returns there with $f=0.3532$, which shows why the first leg must be discarded. The hot loop lies higher by the entire frozen share, 0.1426. At 341 K all three have $h=0.1423$.

For the cold heating branch at 341 K, $f=0.3575$ gives $b=-0.285\times999/2=-142.4$ S/cm, and $g^2=1000$ (S/cm)². Then

$$\rho=\frac{\sqrt{142.4^2+1000}+142.4}{1000}\approx0.288\ \Omega\,\text{cm},$$

and division by $t=10^{-5}$ cm gives 28.8 kΩ. The cooling branch, at $f=0.4998$, has 3.18 kΩ. Treating the other histories alike gives these openings at 341 K:

| History | $f$, heating → cooling | Bruggeman | Network |
|---|---:|---:|---:|
| Cold | 0.3575 → 0.4998 | 25.6 kΩ | 22.2 kΩ |
| Partial | 0.4400 → 0.5823 | 12.2 kΩ | 9.1 kΩ |
| Hot | 0.5002 → 0.6425 | 2.8 kΩ | 2.6 kΩ |

The network column does not use the effective-medium approximation. Each grain is one bond of a square resistor network, and Kirchhoff's equations are solved numerically; resistances are geometric means over five random placements of the grains, since near $f=1/2$ individual placements still differ by roughly a tenth. The cold opening exceeds the hot one by a factor of 9.2 in the Bruggeman model and 8.5 for these five network placements. The last digits are not stable. Other sets of five placements move the cold and partial network openings by up to about 1 kΩ and give ratios of 8.7 to 8.9. Because two of the branches lie almost at $f=1/2$, fresh draws of the 19,900 thresholds give Bruggeman ratios from about 8 to 11, around a many-grain limit of 9.2.

Series mixing would give 14.2 kΩ for all three histories. Its loops are still not rigid translates: the cold heating branch lies above the hot one by 15.8 kΩ at 337 K and 12.9 kΩ at 345 K, because $\sigma_i$ changes. Parallel mixing would give equal conductance openings of 1.42 mS, but resistance openings of 79, 55 and 44 Ω.

On a logarithmic scale, a comparison at 341 K alone can hide the failure. Since $\sigma=g\,e^{\operatorname{arsinh}(b/g)}$,

$$\ln\sigma=\ln g+\operatorname{arsinh}(b/g).$$

The second term is odd about $f=1/2$. The thresholds and the window are symmetric about 341 K, so the cold and hot loops are mirror images: $0.3575+0.6425=1$ and $0.4998+0.5002=1$. At 341 K both therefore have a Bruggeman opening of 0.957 decades. Away from 341 K the reflection pairs different temperatures, so equal openings at equal $T$ are no longer guaranteed. The partial history gives 1.338 decades at 341 K and exposes the missing congruency. A test in $\log R$ at the centre temperature alone therefore needs histories that are not mirror partners.

## The repaired scheme and its limits

The repaired scheme stores the list of extrema, computes $f$ from $E$, and applies $R(f,T)$ last. To build $E$ from resistance data, the mixing law must first be inverted. From $2b=(\sigma^2-g^2)/\sigma$,

$$f=\frac12+\frac{\sigma^2-\sigma_i\sigma_m}{2\sigma(\sigma_m-\sigma_i)} .$$

An imperfect mixing law leaves a residue. Treat the network resistances as data and invert them with this formula. The cold branches, 25.42 and 3.18 kΩ, correspond to 3.93 and 31.4 S/cm, hence to $f=0.375$ and $0.500$, an opening of 0.125. The partial branches, 9.81 and 0.69 kΩ, give 0.113, and the hot ones, 2.99 and 0.387 kΩ, give 0.126. The true value is 0.142. The inferred openings are 12 to 21 per cent too small, but they differ among themselves by about a tenth instead of a factor of 8.5. A small departure from congruency in inferred $f$ may thus come from the mixing law and not from the grains.

The parameters are rough typical values for polycrystalline VO2, whose transition lies near 340 K; hysteresis width and conductivity contrast vary strongly with preparation. Real grains also interact through elastic strain and heat flow, which breaks the assumption of independence. As a trial, let each grain feel $T+\lambda(f-1/2)$ with $\lambda=1$ K. For this sample of 19,900 grains, the cold and hot openings in $f$ then differ by at most 0.0025 at the temperatures sampled in the window, about 2 per cent of the opening at 341 K. Much of this figure is scatter from the finite number of grains: in the limit of many grains the largest difference is 0.0009, so the figure overstates the loss of congruency. The coupling changes the opening itself more strongly, from 0.141 to 0.152 at 341 K in that limit, but by the same amount for all three histories. In the Bruggeman model near $f=1/2$, where $d\ln\sigma/df\approx(\sigma_m-\sigma_i)/g\approx32$, a difference of 0.0025 in $f$ changes the resistance by about 8 per cent, and one of 0.0009 by about 3 per cent. The strength of the coupling in a particular film has to be measured.

Read-out is a smaller disturbance here. Across the fully metallic film, 10 mV dissipates 1 µW. With heat spreading into a substrate of conductivity $\kappa=30$ W/(m K) from a film of side $W=7.07$ µm, the estimate $P/(2\kappa W)$ gives 2.4 mK. This does not cover switching pulses, which heat the film strongly by design. Nor does the scheme cover devices with few grains, where resistance depends on which grains are metallic as well as on how many. Return-point memory survives there if the grains remain independent, but a single function $R(f,T)$ no longer exists.
